# The Dyson Equation for a Crystal Defect: Inverting the Perturbed Block: a numerical check

```python
"""
Result under test: a defect that changes a crystal only inside a finite set D
of orbitals has the propagator
    G = G0 + G0[:,D] T G0[D,:],   T = U (1 - G0[D,D] U)^-1,
so only a matrix of the size of D is inverted.
G0 = (z S0 - H0)^-1 : host propagator (H0 Hamiltonian, S0 overlap)
G  = (z S - H)^-1   : propagator with the defect
U  = (H - H0) - z (S - S0), zero outside D.
Example: Ti d / O p model of SrTiO3 (rough typical parameters, energies in eV,
lengths in units of the lattice constant) with an impurity on one Ti site.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.optimize import brentq

# ---------------------------------------------------------------- parameters
LATTICE = 3.9                      # angstrom
E_P, E_T2G, E_EG = 0.0, 4.2, 6.2   # orbital energies, eV
PD_SIGMA, PD_PI = -2.4, 1.2        # Ti-O hopping, eV
PP_SIGMA, PP_PI = 0.4, -0.1        # O-O hopping, eV
D_SHIFT = -3.0                     # change of impurity d energies, eV
BOND_SCALE = 0.9                   # impurity-O hopping / host hopping
EPS_ELECTRONIC, EPS_STATIC = 5.0, 300.0   # rough dielectric constants
HUBBARD, SPIN_ORBIT = 3.0, 0.02    # rough sizes for a 3d shell, eV
HOP_EXPONENT = 3.5                 # rough law: hopping ~ length^-3.5

# ---------------------------------------------------------------- host model
SITES = np.vstack([np.zeros(3), 0.5 * np.eye(3)])      # Ti, O_x, O_y, O_z
SLICES = [slice(0, 5), slice(5, 8), slice(8, 11), slice(11, 14)]
r3 = np.sqrt(3.0)
D_FORMS = np.zeros((5, 3, 3))      # d orbitals as quadratic forms
for number, (i, j) in enumerate([(0, 1), (1, 2), (2, 0)]):
    D_FORMS[number, i, j] = D_FORMS[number, j, i] = r3 / 2
D_FORMS[3] = np.diag([-0.5, -0.5, 1.0])
D_FORMS[4] = np.diag([r3 / 2, -r3 / 2, 0.0])


def pd_block(u):
    """5x3 hopping block; u is the unit vector from the p to the d atom."""
    block = np.zeros((5, 3))
    for m, form in enumerate(D_FORMS):
        axial = u @ form @ u
        block[m] = (PD_SIGMA * u * axial
                    + PD_PI * 2 / r3 * (form @ u - u * axial))
    return block


def host_hoppings():
    """Matrices <orbital i, cell 0 | H0 | orbital j, cell R>."""
    table = {}
    for shift in itertools.product((-1, 0, 1), repeat=3):
        block = np.zeros((14, 14))
        if shift == (0, 0, 0):
            block += np.diag([E_T2G] * 3 + [E_EG] * 2 + [E_P] * 9)
        for i in range(4):
            for j in range(4):
                vec = SITES[j] + np.array(shift) - SITES[i]
                dist = np.linalg.norm(vec)
                if abs(dist - 0.5) < 1e-9:
                    if i == 0:
                        block[SLICES[i], SLICES[j]] = pd_block(-vec / dist)
                    else:
                        block[SLICES[i], SLICES[j]] = pd_block(vec / dist).T
                elif abs(dist - np.sqrt(0.5)) < 1e-9:
                    uu = np.outer(vec, vec) / dist**2
                    block[SLICES[i], SLICES[j]] = (
                        PP_SIGMA * uu + PP_PI * (np.eye(3) - uu))
        table[shift] = block
    return table


HOPS = host_hoppings()


def cells_of(size):
    return np.array(list(itertools.product(range(size), repeat=3)))


def bloch(size):
    """k points, energies and coefficients on a size^3 mesh."""
    k = 2 * np.pi * cells_of(size) / size
    shifts = np.array(list(HOPS))
    blocks = np.array([HOPS[s] for s in HOPS])
    phases = np.exp(1j * k @ shifts.T)
    energy, coeff = np.linalg.eigh(np.tensordot(phases, blocks, axes=(1, 0)))
    return k, energy, coeff


def amplitudes(orbitals, k, coeff):
    """Amplitude of every Bloch state on each listed (cell, orbital)."""
    rows = [(np.exp(1j * k @ np.array(cell))[:, None] * coeff[:, orb, :]).ravel()
            for cell, orb in orbitals]
    return np.array(rows) / np.sqrt(len(k))


def propagator(amp, energy, z):
    return (amp / (z - energy)) @ amp.conj().T


# -------------------------------------------------------------- perturbed set
PERTURBED = [((0, 0, 0), orb) for orb in range(5)]
HOST_BONDS = np.zeros((5, 18))
column = 0
for axis in range(3):
    for step in (0, -1):
        cell = tuple(int(c) for c in step * np.eye(3, dtype=int)[axis])
        where = SLICES[axis + 1]
        PERTURBED += [(cell, orb) for orb in range(where.start, where.stop)]
        HOST_BONDS[:, column:column + 3] = HOPS[cell][:5, where]
        column += 3
N_D = len(PERTURBED)


def perturbation(scale):
    u = np.zeros((N_D, N_D))
    u[:5, :5] = D_SHIFT * np.eye(5)
    u[:5, 5:] = (scale - 1) * HOST_BONDS
    u[5:, :5] = u[:5, 5:].T
    return u


# d_xy and the one combination q of O p orbitals that it bonds to
ROW = np.zeros((N_D, 2))
ROW[0, 0] = 1.0
ROW[5:, 1] = HOST_BONDS[0] / np.linalg.norm(HOST_BONDS[0])


class Host:
    def __init__(self, size):
        self.k, energy, self.coeff = bloch(size)
        self.energy = energy.ravel()
        self.vbm = energy[:, :9].max()      # nine filled bands per cell
        self.cbm = energy[:, 9:].min()
        self.amp = amplitudes(PERTURBED, self.k, self.coeff)
        self.row_amp = ROW.T @ self.amp

    def level(self, scale):
        u2 = ROW.T @ perturbation(scale) @ ROW

        def secular(e):
            g = propagator(self.row_amp, self.energy, e).real
            return np.linalg.det(np.eye(2) - g @ u2)
        return brentq(secular, self.vbm + 0.05, self.cbm - 0.05, xtol=1e-12)

    def weights(self, e, scale):
        """Weight of the bound state on d_xy and on the whole set D."""
        u2 = ROW.T @ perturbation(scale) @ ROW
        g = propagator(self.row_amp, self.energy, e).real
        null = np.linalg.svd(np.eye(2) - g @ u2)[2][-1]
        band = (self.row_amp.conj().T @ (u2 @ null)) / (e - self.energy)
        on_d = np.abs(self.amp @ band)**2 / np.vdot(band, band).real
        return on_d[0], on_d.sum()


# ------------------------- test: nonorthogonal basis, one orbital added to host
rng = np.random.default_rng(7)
n, m = 30, 6


def symmetric(size):
    a = rng.normal(size=(size, size))
    return (a + a.T) / 2


host_h, host_s = symmetric(n), np.eye(n) + 0.02 * symmetric(n)
host_h[-1, :] = host_h[:, -1] = 0.0
host_s[-1, :] = host_s[:, -1] = 0.0
host_s[-1, -1] = 1.0
new_h, new_s = host_h.copy(), host_s.copy()
new_h[-m:, -m:] += symmetric(m)
new_s[-m:, -m:] += 0.05 * symmetric(m)
assert np.linalg.eigvalsh(new_s).min() > 0 and np.linalg.eigvalsh(host_s).min() > 0
z0 = 0.4 + 0.8j
error_overlap = error_trace = 0.0
for dummy_energy in (-3.0, 7.0):
    ref_h = host_h.copy()
    ref_h[-1, -1] = dummy_energy

    def pieces(z):
        g0 = np.linalg.inv(z * host_s - ref_h)
        u = ((new_h - ref_h) - z * (new_s - host_s))[-m:, -m:]
        return g0, u, np.eye(m) - g0[-m:, -m:] @ u

    g0, u, kernel = pieces(z0)
    g_block = g0 + g0[:, -m:] @ u @ np.linalg.inv(kernel) @ g0[-m:, :]
    g_full = np.linalg.inv(z0 * new_s - new_h)
    error_overlap = max(error_overlap, np.abs(g_block - g_full).max())
    h = 1e-4
    slope = np.log(np.linalg.det(pieces(z0 + h)[2])
                   / np.linalg.det(pieces(z0 - h)[2])) / (2 * h)
    trace = np.trace(g_full @ new_s) - np.trace(g0 @ host_s)
    error_trace = max(error_trace, abs(slope - trace))
assert error_overlap < 1e-9
assert error_trace < 1e-5          # finite-difference error of order h^2

# ------------------------------ test: crystal, direct 4x4x4 supercell matrices
SIZE = 4
cells = cells_of(SIZE)


def index(cell, orb):
    c = np.mod(cell, SIZE)
    return int(((c[0] * SIZE + c[1]) * SIZE + c[2]) * 14 + orb)


n_all = 14 * len(cells)
h_host = np.zeros((n_all, n_all))
for cell in cells:
    a = index(cell, 0)
    for shift, block in HOPS.items():
        b = index(cell + np.array(shift), 0)
        h_host[a:a + 14, b:b + 14] += block
d_index = np.array([index(np.array(c), o) for c, o in PERTURBED])
u_d = perturbation(BOND_SCALE)
h_defect = h_host.copy()
h_defect[np.ix_(d_index, d_index)] += u_d

small = Host(SIZE)
every = [(tuple(c), o) for c in cells for o in range(14)]
amp_all = amplitudes(every, small.k, small.coeff)
z1 = 0.5 * (small.vbm + small.cbm) + 0.3j
g0_all = propagator(amp_all, small.energy, z1)
g0_dd = g0_all[np.ix_(d_index, d_index)]
t_matrix = u_d @ np.linalg.inv(np.eye(N_D) - g0_dd @ u_d)
g_block = g0_all + g0_all[:, d_index] @ t_matrix @ g0_all[d_index, :]
g_direct = np.linalg.inv(z1 * np.eye(n_all) - h_defect)
error_crystal = np.abs(g_block - g_direct).max()
assert error_crystal < 1e-9

# oxygen vacancy: three orbitals removed
gone = np.array([index(np.zeros(3, int), o) for o in (5, 6, 7)])
rest = np.setdiff1d(np.arange(n_all), gone)
g_vac = (g0_all[np.ix_(rest, rest)] - g0_all[np.ix_(rest, gone)]
         @ np.linalg.inv(g0_all[np.ix_(gone, gone)]) @ g0_all[np.ix_(gone, rest)])
g_cut = np.linalg.inv(z1 * np.eye(len(rest)) - h_host[np.ix_(rest, rest)])
error_vacancy = np.abs(g_vac - g_cut).max()
assert error_vacancy < 1e-9

# gap levels, weights and state count against direct diagonalization
e_direct, v_direct = np.linalg.eigh(h_defect)
in_gap = np.where((e_direct > small.vbm + 0.05) & (e_direct < small.cbm - 0.05))[0]
assert len(in_gap) == 3
level_small = small.level(BOND_SCALE)
error_level = np.abs(e_direct[in_gap] - level_small).max()
assert error_level < 1e-8
w_d, w_set = small.weights(level_small, BOND_SCALE)
assert abs(np.sum(v_direct[d_index[0], in_gap]**2) - w_d) < 1e-7
assert abs(np.sum(v_direct[np.ix_(d_index, in_gap)]**2) / 3 - w_set) < 1e-7


def winding(left, right, points=800):
    """Zeros minus poles of det(1 - G0 U) inside a circle."""
    angle = 2 * np.pi * np.arange(points + 1) / points
    path = 0.5 * (left + right) + 0.5 * (right - left) * np.exp(1j * angle)
    dets = np.array([np.linalg.det(
        np.eye(N_D) - propagator(small.amp, small.energy, z) @ u_d) for z in path])
    return np.angle(dets[1:] / dets[:-1]).sum() / (2 * np.pi)


radius = 0.5 * min(level_small - small.vbm, small.cbm - level_small)
count_gap = winding(level_small - radius, level_small + radius)
mu = 0.5 * (level_small + small.cbm)
count_below = winding(-15.0, mu)
direct_change = np.sum(e_direct < mu) - np.sum(small.energy < mu)
assert e_direct.min() > -15.0 and small.energy.min() > -15.0
assert abs(count_gap - len(in_gap)) < 1e-6
assert abs(count_below - direct_change) < 1e-6

# leaving the changed hoppings out of D must give a wrong level
level_cut = small.level(1.0)
assert abs(level_cut - e_direct[in_gap[0]]) > 0.05

# ------------------------------------------------- isolated defect: larger mesh
levels = {SIZE: level_small}
for size in (6, 8, 12, 16):
    big = Host(size)
    levels[size] = big.level(BOND_SCALE)
level = levels[16]
assert abs(levels[12] - level) < 1e-4
assert abs(levels[8] - level) < abs(levels[4] - level)
g_row = propagator(big.row_amp, big.energy, level).real
u_row = ROW.T @ u_d @ ROW
big_wd, big_wset = big.weights(level, BOND_SCALE)
longer = big.level(BOND_SCALE * 1.01**(-HOP_EXPONENT))
no_bond_change = big.level(1.0)

# -------------------------------------------------------------- neglected terms
coulomb = constants.e / (4 * np.pi * constants.epsilon_0) * 1e10   # eV angstrom
centres = np.vstack([SITES[[0] * 5 + [1] * 3 + [2] * 3 + [3] * 3] + c for c in cells])
wrapped = centres - SIZE * np.round(centres / SIZE)
radii = LATTICE * np.linalg.norm(wrapped, axis=1)
outside = np.setdiff1d(np.arange(n_all), d_index)
tail_shift = {}
for eps in (EPS_ELECTRONIC, EPS_STATIC):
    tail = np.zeros(n_all)
    tail[outside] = -coulomb / (eps * radii[outside])
    e_tail, v_tail = np.linalg.eigh(h_defect + np.diag(tail))
    chosen = np.argmax(np.sum(v_tail[d_index[:3]]**2, axis=0))
    tail_shift[eps] = e_tail[chosen] - level_small
nearest_out = radii[outside].min()
kt = constants.k * 300 / constants.e
hartree = constants.physical_constants["Hartree energy in eV"][0]

# ----------------------------------------------------------------------- output
print(f"lattice constant (rough)            {LATTICE:.1f} angstrom")
print(f"orbital energies p, t2g, eg         {E_P:.1f} {E_T2G:.1f} {E_EG:.1f} eV")
print(f"hopping pd sigma, pd pi             {PD_SIGMA:.1f} {PD_PI:.1f} eV")
print(f"hopping pp sigma, pp pi             {PP_SIGMA:.1f} {PP_PI:.1f} eV")
print(f"impurity d shift                    {D_SHIFT:.1f} eV")
print(f"impurity bond scale                 {BOND_SCALE:.2f}")
print(f"valence top, 16^3 mesh              {big.vbm:.4f} eV")
print(f"conduction bottom, 16^3 mesh        {big.cbm:.4f} eV")
print(f"host gap                            {big.cbm - big.vbm:.4f} eV")
print(f"orbitals in D                       {N_D}")
print(f"orbitals in 4x4x4 supercell         {n_all}")
print(f"max error, overlap + added orbital  {error_overlap:.1e} (random model)")
print(f"max error, trace identity           {error_trace:.1e} (random model)")
print(f"max error, crystal propagator       {error_crystal:.1e} 1/eV")
print(f"max error, vacancy propagator       {error_vacancy:.1e} 1/eV")
print(f"max error, gap level                {error_level:.1e} eV")
print(f"gap levels by winding               {count_gap:.6f}")
print(f"change of states below mu, winding  {count_below:.6f}")
print(f"change of states below mu, direct   {direct_change}")
print(f"energy mu                           {mu:.4f} eV")
for size, value in levels.items():
    print(f"level, L = {size:2d}                       {value:.6f} eV")
print(f"G0 dd at level, L = 16              {g_row[0, 0]:.6f} 1/eV")
print(f"G0 dq at level, L = 16              {g_row[0, 1]:.6f} 1/eV")
print(f"G0 qq at level, L = 16              {g_row[1, 1]:.6f} 1/eV")
print(f"U dd, U dq                          {u_row[0, 0]:.4f} {u_row[0, 1]:.4f} eV")
print(f"2x2 determinant at level            {np.linalg.det(np.eye(2) - g_row @ u_row):.1e}")
print(f"level above valence top             {level - big.vbm:.4f} eV")
print(f"level below conduction bottom       {big.cbm - level:.4f} eV")
print(f"same depth in atomic units          {(big.cbm - level) / hartree:.5f} hartree")
print(f"weight on impurity d orbital        {big_wd:.4f}")
print(f"weight on all of D                  {big_wset:.4f}")
print(f"level if bond change is left out    {no_bond_change:.4f} eV")
print(f"error from leaving it out           {no_bond_change - level:.4f} eV")
print(f"nearest orbital outside D           {nearest_out:.2f} angstrom")
print(f"rough dielectric constants          {EPS_ELECTRONIC:.0f} {EPS_STATIC:.0f}")
print(f"tail shift, electronic screening    {tail_shift[EPS_ELECTRONIC]:.4f} eV (L = 4)")
print(f"tail shift, static screening        {tail_shift[EPS_STATIC]:.4f} eV (L = 4)")
print(f"rough d-shell repulsion             {HUBBARD:.1f} eV")
print(f"pair repulsion in the level         {HUBBARD * big_wd**2:.2f} eV")
print(f"rough hopping-length exponent       {HOP_EXPONENT:.1f}")
print(f"shift for 1 percent longer bonds    {longer - level:.4f} eV")
print(f"rough spin-orbit constant           {SPIN_ORBIT:.2f} eV")
print(f"spin-orbit splitting of the level   {1.5 * SPIN_ORBIT * big_wd:.4f} eV")
print(f"thermal energy at 300 K             {kt:.4f} eV")
print("every check passed")
```

Running it gives:

```
lattice constant (rough)            3.9 angstrom
orbital energies p, t2g, eg         0.0 4.2 6.2 eV
hopping pd sigma, pd pi             -2.4 1.2 eV
hopping pp sigma, pp pi             0.4 -0.1 eV
impurity d shift                    -3.0 eV
impurity bond scale                 0.90
valence top, 16^3 mesh              1.0000 eV
conduction bottom, 16^3 mesh        4.2000 eV
host gap                            3.2000 eV
orbitals in D                       23
orbitals in 4x4x4 supercell         896
max error, overlap + added orbital  3.9e-16 (random model)
max error, trace identity           1.8e-09 (random model)
max error, crystal propagator       2.6e-15 1/eV
max error, vacancy propagator       2.4e-16 1/eV
max error, gap level                3.3e-14 eV
gap levels by winding               3.000000
change of states below mu, winding  3.000000
change of states below mu, direct   3
energy mu                           3.3824 eV
level, L =  4                       2.564850 eV
level, L =  6                       2.569978 eV
level, L =  8                       2.570158 eV
level, L = 12                       2.570164 eV
level, L = 16                       2.570164 eV
G0 dd at level, L = 16              -0.301078 1/eV
G0 dq at level, L = 16              -0.212205 1/eV
G0 qq at level, L = 16              0.144108 1/eV
U dd, U dq                          -3.0000 -0.2400 eV
2x2 determinant at level            -1.5e-14
level above valence top             1.5702 eV
level below conduction bottom       1.6298 eV
same depth in atomic units          0.05990 hartree
weight on impurity d orbital        0.6599
weight on all of D                  0.9254
level if bond change is left out    2.7709 eV
error from leaving it out           0.2007 eV
nearest orbital outside D           3.90 angstrom
rough dielectric constants          5 300
tail shift, electronic screening    -0.0659 eV (L = 4)
tail shift, static screening        -0.0009 eV (L = 4)
rough d-shell repulsion             3.0 eV
pair repulsion in the level         1.31 eV
rough hopping-length exponent       3.5
shift for 1 percent longer bonds    -0.0619 eV
rough spin-orbit constant           0.02 eV
spin-orbit splitting of the level   0.0198 eV
thermal energy at 300 K             0.0259 eV
every check passed
```
